# Valley couplings from the 1s levels of phosphorus in silicon: a numerical check

```python
"""
Result under test: for six silicon valleys coupled by a tetrahedral donor,
  D2=(A1-E)/6, D1=(A1+2E-3T2)/6, E0=(A1+3T2+2E)/6.
A1, T2, E are level energies relative to the conduction-band edge (meV).
E0 is the diagonal energy, D1 the opposite-valley coupling and D2 the
perpendicular-valley coupling, in an orthonormal symmetry-adapted basis.
Rough material parameters enter only side calculations, not the result
under test.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import sqrtm
from scipy.optimize import minimize

rng = np.random.default_rng(17)
hartree_mev = 1000 * const.physical_constants["Hartree energy in eV"][0]
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
boltzmann_mev = 1000 * const.k / const.e


def extract(a1, t2, e):
    return ((a1 + 3*t2 + 2*e)/6, (a1 + 2*e - 3*t2)/6, (a1 - e)/6)


def valley_matrix(e0, d1, d2):
    matrix = np.full((6, 6), d2, dtype=float)
    for axis in range(3):
        i = 2*axis
        matrix[i, i+1] = matrix[i+1, i] = d1
    np.fill_diagonal(matrix, e0)
    return matrix


# Tetrahedral operations and their action on the six valleys.
valleys = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                    [0, -1, 0], [0, 0, 1], [0, 0, -1]])
operations = []
for order in itertools.permutations(range(3)):
    for signs in itertools.product([-1, 1], repeat=3):
        if np.prod(signs) == 1:
            operation = np.zeros((3, 3), dtype=int)
            for row in range(3):
                operation[row, order[row]] = signs[row]
            operations.append(operation)
assert len(operations) == 24
representations = []
for operation in operations:
    images = valleys @ operation.T
    representations.append(np.array(
        [[float(np.array_equal(v, image)) for image in images]
         for v in valleys]))

# Group averaging must leave just three real parameters.
random_matrix = rng.normal(size=(6, 6)) + 1j*rng.normal(size=(6, 6))
random_matrix = random_matrix + random_matrix.conj().T
averaged = sum(d @ random_matrix @ d.T for d in representations)/24
assert np.max(abs(averaged.imag)) < 1e-12
assert np.allclose(averaged, valley_matrix(
    averaged[0, 0].real, averaged[0, 1].real, averaged[0, 2].real))

# Character projectors give an independent route from levels to couplings.
projectors = {name: np.zeros((6, 6)) for name in ("A1", "T2", "E")}
dimensions = {"A1": 1, "T2": 3, "E": 2}
for operation, representation in zip(operations, representations):
    characters = {"A1": 1, "T2": np.trace(operation),
                  "E": np.trace(abs(operation)) - 1}
    for name in projectors:
        projectors[name] += (dimensions[name]*characters[name]
                             * representation/24)
for name in projectors:
    assert np.isclose(np.trace(projectors[name]), dimensions[name])
assert np.allclose(sum(projectors.values()), np.eye(6))

binding = {"A1": 45.59, "T2": 33.89, "E": 32.58}
levels = {name: -value for name, value in binding.items()}
e0, d1, d2 = extract(levels["A1"], levels["T2"], levels["E"])
hamiltonian = sum(levels[name]*projectors[name] for name in levels)
assert np.allclose([hamiltonian[0, 0], hamiltonian[0, 1],
                    hamiltonian[0, 2]], [e0, d1, d2])
expected = sorted([levels["A1"]] + [levels["T2"]]*3 + [levels["E"]]*2)
assert np.allclose(np.linalg.eigvalsh(valley_matrix(e0, d1, d2)), expected)
assert abs(d1 + 1.5) < 0.05 and abs(d2 + 2.2) < 0.05

# Explicit potential: four point wells at the corners of a tetrahedron.
corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
model = np.zeros((6, 6), dtype=complex)
for i in range(6):
    for j in range(6):
        transfer = 0.73*(valleys[j] - valleys[i])
        model[i, j] = -np.sum(np.exp(1j*corners @ transfer))
model_levels = {name: np.trace(projectors[name] @ model).real
                / dimensions[name] for name in projectors}
model_expected = sorted(sum(([model_levels[name]]*dimensions[name]
                             for name in projectors), []))
assert np.allclose(np.linalg.eigvalsh(model), model_expected)
assert np.allclose(extract(model_levels["A1"], model_levels["T2"],
                           model_levels["E"]),
                   [model[0, 0], model[0, 1], model[0, 2]])

# Phase changes preserve closed-loop products.
phases = np.exp(2j*np.pi*rng.random(6))
rephased = phases.conj()[:, None]*hamiltonian*phases[None, :]
loop_opposite = rephased[0, 1]*rephased[1, 2]*rephased[2, 0]
loop_perpendicular = rephased[0, 2]*rephased[2, 4]*rephased[4, 0]
assert np.isclose(loop_opposite, d1*d2**2)
assert np.isclose(loop_perpendicular, d2**3)
contact = -2.0
assert np.allclose(np.linalg.eigvalsh(contact*np.ones((6, 6))),
                   [6*contact, 0, 0, 0, 0, 0])

# Extreme rounding errors and the effect of exchanged labels.
rounding = 0.005
corner_results = np.array([extract(*(np.array(
    [levels["A1"], levels["T2"], levels["E"]]) + rounding*np.array(s)))
    for s in itertools.product([-1, 1], repeat=3)])
rounding_errors = np.max(abs(corner_results - [e0, d1, d2]), axis=0)
swapped = extract(levels["A1"], levels["E"], levels["T2"])

# Anisotropic single-valley trial state, with lengths in bohr.
mass_t, mass_l, permittivity = 0.19, 0.92, 11.7
nodes, weights = np.polynomial.legendre.leggauss(100)
mu, weight_mu = (nodes + 1)/2, weights/2


def energy_parts(a, b, mt, ml):
    kinetic = 1/(3*mt*a*a) + 1/(6*ml*b*b)
    potential = -np.sum(weight_mu/np.sqrt(
        a*a + (b*b - a*a)*mu*mu))/permittivity
    return hartree_mev*kinetic, hartree_mev*potential


def optimize_envelope(mt, ml):
    result = minimize(lambda p: sum(energy_parts(
        np.exp(p[0]), np.exp(p[1]), mt, ml)), np.log([50, 35]),
        method="Nelder-Mead", options={"xatol": 1e-8, "fatol": 1e-10,
                                        "maxiter": 2000})
    assert result.success
    return np.exp(result.x), result.fun


(radius_t, radius_l), envelope_energy = optimize_envelope(mass_t, mass_l)
_, isotropic_energy = optimize_envelope(mass_t, mass_t)
assert np.isclose(isotropic_energy,
                  -hartree_mev*mass_t/(2*permittivity**2), atol=1e-5)

radial_nodes, radial_weights = np.polynomial.legendre.leggauss(220)
r_limit = 14*max(radius_t, radius_l)
r = r_limit*(radial_nodes[:, None] + 1)/2
volume = (4*np.pi*r*r*(r_limit/2)*radial_weights[:, None]
          * weight_mu[None, :])
rho, z = r*np.sqrt(1 - mu[None, :]**2), r*mu[None, :]


def envelope(x, height):
    return np.exp(-np.sqrt((x/radius_t)**2 + (height/radius_l)**2)) \
        / np.sqrt(np.pi*radius_t**2*radius_l)


step = 1e-3
derivative_t = (envelope(rho+step, z) - envelope(rho-step, z))/(2*step)
derivative_l = (envelope(rho, z+step) - envelope(rho, z-step))/(2*step)
density = envelope(rho, z)**2
kinetic_quad = hartree_mev*np.sum(volume*(
    derivative_t**2/mass_t + derivative_l**2/mass_l))/2
potential_quad = -hartree_mev*np.sum(volume*density/r)/permittivity
kinetic, potential = energy_parts(radius_t, radius_l, mass_t, mass_l)
assert np.isclose(np.sum(volume*density), 1, rtol=1e-5)
assert np.isclose(kinetic_quad, kinetic, rtol=1e-4)
assert np.isclose(potential_quad, potential, rtol=1e-4)

# Shortest intervalley wavevectors, and the opposite-valley overlap if the
# Bloch weight were one. In silicon the screw symmetry makes this weight
# exactly zero, so this overlap and the coupling change from it do not occur.
lattice_nm, valley_fraction = 0.543, 0.85
reciprocal = [np.array(g) for g in itertools.product(range(-3, 4), repeat=3)
              if len({value % 2 for value in g}) == 1]


def shortest_transfer(first, second):
    change = valley_fraction*(valleys[second] - valleys[first])
    return 2*np.pi/lattice_nm*min(np.linalg.norm(change + g)
                                for g in reciprocal)


q_opposite = shortest_transfer(0, 1)
q_perpendicular = shortest_transfer(0, 2)
overlap = (1 + (q_opposite*radius_l*bohr_nm/2)**2)**-2
overlap_quad = np.sum(volume*density*np.cos(q_opposite*bohr_nm*z))
assert np.isclose(overlap_quad, overlap, atol=1e-6)
overlap_matrix = valley_matrix(1, overlap, 0)
root = np.real(sqrtm(overlap_matrix))
raw_change = (root @ hamiltonian @ root)[0, 1] - d1
assert abs(raw_change - e0*overlap) < 0.01

# Contact couplings within a two-shell model. It omits the continuum, which
# dominates the response to a short-range core, so it does not estimate the
# bare couplings of a real donor.
norm_1s = quad(lambda x: x*x*np.exp(-2*x), 0, np.inf)[0]
norm_2s = quad(lambda x: x*x*(1-x/2)**2*np.exp(-x), 0, np.inf)[0]
density_ratio = norm_1s/norm_2s
assert np.isclose(density_ratio, 1/8)
bare_shifts = {}
for name, level in levels.items():
    gap_1, gap_2 = envelope_energy-level, envelope_energy/4-level
    shift = -gap_1*gap_2/(gap_1/8 + gap_2)
    two_shell = np.array([[envelope_energy+shift, shift/np.sqrt(8)],
                          [shift/np.sqrt(8), envelope_energy/4+shift/8]])
    assert np.isclose(np.linalg.eigvalsh(two_shell)[0], level)
    bare_shifts[name] = shift
_, bare_d1, bare_d2 = extract(bare_shifts["A1"], bare_shifts["T2"],
                              bare_shifts["E"])

# Small uniaxial strain, with the mean valley shift removed.
deformation_ev, strain = 9.0, 1e-4
valley_shift = 1000*deformation_ev*strain
strained = hamiltonian + np.diag(valley_shift*np.array(
    [-1, -1, -1, -1, 2, 2])/3)
odd_x = np.array([1, -1, 0, 0, 0, 0])/np.sqrt(2)
odd_z = np.array([0, 0, 0, 0, 1, -1])/np.sqrt(2)
level_x, level_z = odd_x @ strained @ odd_x, odd_z @ strained @ odd_z
assert np.allclose(strained @ odd_x, level_x*odd_x)
assert np.allclose(strained @ odd_z, level_z*odd_z)
a1_strain_shift = np.linalg.eigvalsh(strained)[0] - levels["A1"]
second_order = -2*valley_shift**2/(9*(levels["E"]-levels["A1"]))
assert abs(a1_strain_shift-second_order) < 1e-3

donor_density = 1e15
donor_spacing = donor_density**(-1/3)*1e7

for name in binding:
    print(f"Input binding energy {name}: {binding[name]:.2f} meV")
print(f"Diagonal energy E0: {e0:.3f} meV")
print(f"Opposite-valley coupling D1: {d1:.3f} meV = {d1/1000:.6f} eV")
print(f"Perpendicular-valley coupling D2: {d2:.3f} meV = {d2/1000:.6f} eV")
print(f"E minus T2 level: {levels['E']-levels['T2']:.2f} meV")
print(f"E minus A1 level: {levels['E']-levels['A1']:.2f} meV")
print(f"Loop product D1*D2^2: {loop_opposite.real:.3f} meV^3")
print(f"Loop product D2^3: {loop_perpendicular.real:.3f} meV^3")
print(f"Assumed input rounding half-width: {rounding:.3f} meV")
print(f"Largest rounding error D1: {rounding_errors[1]:.4f} meV")
print(f"Largest rounding error D2: {rounding_errors[2]:.4f} meV")
print(f"D1 if T2 and E labels are exchanged: {swapped[1]:.3f} meV")
print(f"D2 if T2 and E labels are exchanged: {swapped[2]:.3f} meV")
print(f"Rough transverse mass: {mass_t:.2f} electron masses")
print(f"Rough longitudinal mass: {mass_l:.2f} electron masses")
print(f"Rough relative permittivity: {permittivity:.1f} (no unit)")
print(f"Variational transverse radius a: {radius_t*bohr_nm:.2f} nm")
print(f"Variational longitudinal radius b: {radius_l*bohr_nm:.2f} nm")
print(f"Single-valley kinetic energy: {kinetic:.2f} meV")
print(f"Single-valley potential energy: {potential:.2f} meV")
print(f"Single-valley variational energy: {envelope_energy:.2f} meV")
print(f"Isotropic energy with transverse mass: {isotropic_energy:.2f} meV")
print(f"E0 minus single-valley energy: {e0-envelope_energy:.2f} meV")
print(f"Rough lattice constant: {lattice_nm:.3f} nm")
print(f"Rough valley position: {valley_fraction:.2f} of zone-edge distance")
print(f"Shortest opposite-valley wavevector: {q_opposite:.2f} nm^-1")
print(f"Shortest perpendicular wavevector: {q_perpendicular:.2f} nm^-1")
print(f"Opposite-valley overlap if Bloch weight were one: {overlap:.4f} (no unit)")
print(f"Raw D1 change if Bloch weight were one (zero in silicon): {raw_change:.2f} meV")
print(f"2s/1s core-density ratio: {density_ratio:.3f} (no unit)")
print(f"Contact D1 within two-shell model (no continuum): {bare_d1:.2f} meV")
print(f"Contact D2 within two-shell model (no continuum): {bare_d2:.2f} meV")
print(f"Rough deformation potential: {deformation_ev:.1f} eV")
print(f"Example uniaxial strain difference: {strain:.1e} (no unit)")
print(f"Strain splitting of T2: {level_z-level_x:.2f} meV")
print(f"Strain shift of A1, mean valley shift removed: {a1_strain_shift:.4f} meV")
for temperature in (4, 40):
    thermal_energy = boltzmann_mev*temperature
    factors = {name: dimensions[name]*np.exp(
        -(levels[name]-levels["A1"])/thermal_energy) for name in levels}
    total = sum(factors.values())
    print(f"Thermal energy at {temperature} K: {thermal_energy:.3f} meV")
    for name in levels:
        print(f"Bound 1s fraction {name} at {temperature} K: "
              f"{factors[name]/total:.3e} (no unit)")
print(f"Example donor density: {donor_density:.1e} cm^-3")
print(f"Mean donor spacing: {donor_spacing:.0f} nm")
print(f"Spacing over transverse radius: "
      f"{donor_spacing/(radius_t*bohr_nm):.0f} (no unit)")
print("success")
```

Running it gives:

```
Input binding energy A1: 45.59 meV
Input binding energy T2: 33.89 meV
Input binding energy E: 32.58 meV
Diagonal energy E0: -35.403 meV
Opposite-valley coupling D1: -1.513 meV = -0.001513 eV
Perpendicular-valley coupling D2: -2.168 meV = -0.002168 eV
E minus T2 level: 1.31 meV
E minus A1 level: 13.01 meV
Loop product D1*D2^2: -7.115 meV^3
Loop product D2^3: -10.195 meV^3
Assumed input rounding half-width: 0.005 meV
Largest rounding error D1: 0.0050 meV
Largest rounding error D2: 0.0017 meV
D1 if T2 and E labels are exchanged: -2.605 meV
D2 if T2 and E labels are exchanged: -1.950 meV
Rough transverse mass: 0.19 electron masses
Rough longitudinal mass: 0.92 electron masses
Rough relative permittivity: 11.7 (no unit)
Variational transverse radius a: 2.44 nm
Variational longitudinal radius b: 1.40 nm
Single-valley kinetic energy: 29.61 meV
Single-valley potential energy: -59.21 meV
Single-valley variational energy: -29.61 meV
Isotropic energy with transverse mass: -18.88 meV
E0 minus single-valley energy: -5.80 meV
Rough lattice constant: 0.543 nm
Rough valley position: 0.85 of zone-edge distance
Shortest opposite-valley wavevector: 3.47 nm^-1
Shortest perpendicular wavevector: 11.83 nm^-1
Opposite-valley overlap if Bloch weight were one: 0.0212 (no unit)
Raw D1 change if Bloch weight were one (zero in silicon): -0.75 meV
2s/1s core-density ratio: 0.125 (no unit)
Contact D1 within two-shell model (no continuum): -1.41 meV
Contact D2 within two-shell model (no continuum): -2.04 meV
Rough deformation potential: 9.0 eV
Example uniaxial strain difference: 1.0e-04 (no unit)
Strain splitting of T2: 0.90 meV
Strain shift of A1, mean valley shift removed: -0.0135 meV
Thermal energy at 4 K: 0.345 meV
Bound 1s fraction A1 at 4 K: 1.000e+00 (no unit)
Bound 1s fraction T2 at 4 K: 5.442e-15 (no unit)
Bound 1s fraction E at 4 K: 8.112e-17 (no unit)
Thermal energy at 40 K: 3.447 meV
Bound 1s fraction A1 at 40 K: 8.721e-01 (no unit)
Bound 1s fraction T2 at 40 K: 8.782e-02 (no unit)
Bound 1s fraction E at 40 K: 4.003e-02 (no unit)
Example donor density: 1.0e+15 cm^-3
Mean donor spacing: 100 nm
Spacing over transverse radius: 41 (no unit)
success
```
